# How interpolation in collision tables biases stopping and the second transfer moment: verification in Python

```python
"""
Result under test: bilinear interpolation of a collision table on logarithmic
grids biases the energy-transfer moments at second order in the grid steps.

eps = reduced energy, b = impact parameter / screening length,
theta = centre-of-mass angle, s = sin(theta/2)^2,
M_n = 2 * integral of s^n b db (n=1 stopping, n=2 second transfer moment).
For L = ln(s), x = ln(b), u = ln(eps), the predicted relative bias is
n*[h^2/12 <L_xx + kappa L_x^2> + k^2 t(1-t)/2 <L_uu + kappa L_u^2>],
where averages have weight s^n b^2 dx, h and k are grid steps, t is the
fraction of the energy cell, and <L_xx> = -n Var(L_x).
kappa is 0 for interpolation of ln(s), 1 for s, 1/(2(1-s)) for theta.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

UNIVERSAL = ((0.18175, 0.50986, 0.28022, 0.02817),
             (3.19980, 0.94229, 0.40290, 0.20162))
MOLIERE = ((0.35, 0.55, 0.10), (0.3, 1.2, 6.0))
BARE = ((1.0,), (0.0,))
MODES = ("angle", "sin2", "log")
B_LOW, B_HIGH = 1e-4, 1e2
E_LOW, E_HIGH = 1e-2, 1e1

gl_x, gl_w = np.polynomial.legendre.leggauss(64)
PHI = (gl_x + 1) * np.pi / 4
PHI_W = gl_w * np.pi / 4
COS_PHI, SIN2_PHI = np.cos(PHI), np.sin(PHI)**2


def screening(r, potential):
    return sum(a * np.exp(-c * r) for a, c in zip(*potential))


def angle(eps, b, potential=UNIVERSAL):
    """Scattering angle for scalar eps and an array of impact parameters."""
    low, high = b.copy(), b + 1 / eps
    for _ in range(60):
        mid = (low + high) / 2
        outside = mid * (mid - screening(mid, potential) / eps) > b * b
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    r0 = high
    f_turn = screening(r0, potential) / (eps * r0)
    f_path = COS_PHI * screening(r0[:, None] / COS_PHI, potential)
    f_path = f_path / (eps * r0[:, None])
    q = (f_turn[:, None] - f_path) / ((b / r0)[:, None]**2 * SIN2_PHI)
    root = np.sqrt(1 + q)
    return 2 * (q / (root * (1 + root))) @ PHI_W


def impact_rule(edges):
    """Gauss points in each ln(b) panel, with weight 2 b db."""
    points, weights = np.polynomial.legendre.leggauss(8)
    half = np.diff(edges)[:, None] / 2
    x = (edges[:-1, None] + half + half * points).ravel()
    b = np.exp(x)
    return b, 2 * b**2 * (half * weights).ravel()


def moments(eps, potential=UNIVERSAL, upper=B_HIGH):
    b, w = impact_rule(np.linspace(np.log(B_LOW), np.log(upper), 61))
    s = np.sin(angle(eps, b, potential) / 2)**2
    return np.array([w @ s, w @ s**2])


def forward(theta, mode):
    if mode == "angle":
        return theta
    s = np.sin(theta / 2)**2
    return s if mode == "sin2" else np.log(s)


def back(value, mode):
    if mode == "angle":
        return np.sin(value / 2)**2
    return value if mode == "sin2" else np.exp(value)


def build_table(per_decade):
    log_e = np.linspace(np.log(E_LOW), np.log(E_HIGH), 3 * per_decade + 1)
    log_b = np.linspace(np.log(B_LOW), np.log(B_HIGH), 6 * per_decade + 1)
    theta = np.array([angle(np.exp(e), np.exp(log_b)) for e in log_e])
    return log_e, log_b, theta


def energy_cell(table, eps):
    log_e = table[0]
    y = (np.log(eps) - log_e[0]) / (log_e[1] - log_e[0])
    j = int(np.clip(np.floor(y), 0, len(log_e) - 2))
    return j, y - j


def lookup(table, eps, b, mode):
    j, t = energy_cell(table, eps)
    pair = forward(table[2][j:j + 2], mode)
    row = (1 - t) * pair[0] + t * pair[1]
    return back(np.interp(np.log(b), table[1], row), mode)


def table_moments(table, eps, mode):
    b, w = impact_rule(table[1])
    s = lookup(table, eps, b, mode)
    return np.array([w @ s, w @ s**2])


def bias_coefficients(eps):
    """Coefficients of h^2 and k^2 t(1-t), variances and mean slopes."""
    d = 0.02
    b, w = impact_rule(np.linspace(np.log(B_LOW), np.log(B_HIGH), 61))
    theta = angle(eps, b)
    s = np.sin(theta / 2)**2

    def log_s(e, impact):
        return np.log(np.sin(angle(e, impact) / 2)**2)

    slope_b = (log_s(eps, b * np.exp(d)) - log_s(eps, b * np.exp(-d))) / (2*d)
    up, down = log_s(eps * np.exp(d), b), log_s(eps * np.exp(-d), b)
    slope_e = (up - down) / (2 * d)
    curve_e = (up - 2 * np.log(s) + down) / d**2
    kappas = {"angle": 1 / (2 * np.cos(theta / 2)**2), "sin2": 1., "log": 0.}
    coefficients = {mode: np.zeros((2, 2)) for mode in MODES}
    variances, means = np.zeros(2), np.zeros(2)
    for n in (1, 2):
        p = w * s**n
        p = p / p.sum()
        means[n-1] = p @ slope_b
        variances[n-1] = p @ slope_b**2 - means[n-1]**2
        for mode in MODES:
            kappa = kappas[mode]
            in_b = -n * variances[n-1] + p @ (kappa * slope_b**2)
            in_e = p @ (curve_e + kappa * slope_e**2)
            coefficients[mode][n-1] = n * in_b / 12, n * in_e / 2
    return coefficients, variances, means


def predicted_bias(coefficient, step, t):
    return step**2 * (coefficient[:, 0] + coefficient[:, 1] * t * (1 - t))


# Real copper example: energies in eV and lengths in nm.
Z, ENERGY, LATTICE, LAYER = 29, 100e3, 0.361, 1.0
ION_MASS = 63.546 * const.atomic_mass
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
E_SQUARED = const.e / (4 * np.pi * const.epsilon_0) * 1e9
DENSITY = 4 / LATTICE**3
SCREEN = 0.8854 * BOHR / (2 * Z**0.23)


def physical_rates(energy, screen=SCREEN, potential=UNIVERSAL):
    eps = screen * energy / (2 * Z**2 * E_SQUARED)
    m = moments(eps, potential)
    area_rate = DENSITY * np.pi * screen**2
    return np.array([area_rate * energy * m[0], area_rate * energy**2 * m[1]])


EPS = SCREEN * ENERGY / (2 * Z**2 * E_SQUARED)
exact = moments(EPS)
rates = physical_rates(ENERGY)

# Angle quadrature against Coulomb scattering and Newton's equations.
test_b = np.geomspace(1e-3, 30, 40)
coulomb_error = np.max(np.abs(angle(0.7, test_b, BARE)
                              - 2 * np.arctan(1 / (1.4 * test_b))))
assert coulomb_error < 1e-8


def motion(_, state):
    x, y, vx, vy = state
    r = np.hypot(x, y)
    phi = screening(r, UNIVERSAL)
    derivative = -sum(a*c*np.exp(-c*r) for a, c in zip(*UNIVERSAL))
    force = phi / r**2 - derivative / r
    return [vx, vy, force * x / r, force * y / r]


speed = np.sqrt(2 * EPS)
path = solve_ivp(motion, (0, 120 / speed), [-60., 0.5, speed, 0.],
                 method="DOP853", rtol=1e-10, atol=1e-12)
theta_path = np.arctan2(path.y[3, -1], path.y[2, -1])
theta_integral = angle(EPS, np.array([0.5]))[0]
assert abs(theta_path - theta_integral) < 1e-5

# The universal stopping fit is approximate, hence the 5 percent tolerance.
fit = np.log(1 + 1.1383*EPS) / (2 * (EPS + 0.01321*EPS**0.21226
                                     + 0.19593*np.sqrt(EPS)))
assert abs(EPS * exact[0] / fit - 1) < 0.05

# Coulomb second moment: actual interpolation against analytic biases.
coulomb_x = np.linspace(np.log(1e-4), np.log(1e4), 8 * 32 + 1)
coulomb_h = coulomb_x[1] - coulomb_x[0]
coulomb_b, coulomb_w = impact_rule(coulomb_x)
coulomb_theta = 2 * np.arctan(np.exp(-coulomb_x))
coulomb_coefficients = {}
for mode, law in zip(MODES, (1/18, 1/9, -1/9)):
    s = back(np.interp(np.log(coulomb_b), coulomb_x,
                       forward(coulomb_theta, mode)), mode)
    coulomb_coefficients[mode] = (coulomb_w @ s**2 - 1) / coulomb_h**2
    assert abs(coulomb_coefficients[mode] - law) < 0.002

# Leading bias law on a fine table, at several energies between nodes.
fine = build_table(64)
fine_h = np.log(10) / 64
law_error = 0.0
variance_rows = []
for eps in (0.03, 0.3, 3.0, EPS):
    coefficients, variances, means = bias_coefficients(eps)
    variance_rows.append((eps, variances))
    assert np.allclose(means, [-2, -1], atol=2e-3)
    reference = moments(eps)
    t = energy_cell(fine, eps)[1]
    for mode in MODES:
        actual = table_moments(fine, eps, mode) / reference - 1
        difference = actual - predicted_bias(coefficients[mode], fine_h, t)
        law_error = max(law_error, np.max(np.abs(difference)) / fine_h**2)
# Remaining cubic and quartic grid terms are allowed 0.01 h^2.
assert law_error < 0.01
example_coefficients = coefficients

# First-moment factor for interpolation of s at an energy node, the same for
# any potential, and the effect of rescaling it away.
very_coarse = build_table(4)
coarse_h = np.log(10) / 4
node_reference = moments(0.1)
linear_ratio = table_moments(very_coarse, 0.1, "sin2") / node_reference
hat_factor = (np.sinh(coarse_h) / coarse_h)**2
assert abs(linear_ratio[0] - hat_factor) < 1e-3
rescaled_second = linear_ratio[1] / hat_factor**2 - 1
assert abs(rescaled_second) > abs(linear_ratio[1] - 1)
log_node_bias = table_moments(very_coarse, 0.1, "log") / node_reference - 1
assert np.all(log_node_bias < 0)

# Coarse table at the actual ion energy.
coarse = build_table(8)
example_t = energy_cell(coarse, EPS)[1]
example_bias = {mode: table_moments(coarse, EPS, mode) / exact - 1
                for mode in MODES}

# Choose spacing from the bias law, then measure the resulting tables.
tolerance = 1e-3
survey = [bias_coefficients(e)[0] for e in np.geomspace(E_LOW, E_HIGH, 13)]
designs = {}
for mode in MODES:
    worst_c = max(np.max(np.abs(c[mode][:, 0] + c[mode][:, 1] * q))
                  for c in survey for q in (0, 0.25))
    per_decade = int(np.ceil(np.log(10) / np.sqrt(tolerance / worst_c)))
    table = build_table(per_decade)
    step = np.log(10) / per_decade
    cells = np.unique(np.linspace(0, len(table[0]) - 2, 13).astype(int))
    errors = []
    for j in cells:
        for fraction in (0, 0.5):
            eps = np.exp(table[0][j] + fraction * step)
            errors.append(table_moments(table, eps, mode) / moments(eps) - 1)
    worst = np.max(np.abs(errors), axis=0)
    # Ten percent covers higher orders and the finite energy survey.
    assert 0.7 * tolerance < worst.max() < 1.1 * tolerance
    designs[mode] = per_decade, worst_c, worst, table

# Thin-layer sampling with Poisson collision numbers and the angle table.
# The cross section is held at the entrance energy and the path is straight.
p_max = DENSITY**(-1/3) / np.sqrt(np.pi)
b_max = p_max / SCREEN
limited = moments(EPS, upper=b_max)
area_rate = DENSITY * np.pi * SCREEN**2
mean_theory = LAYER * area_rate * ENERGY * limited[0]
variance_theory = LAYER * area_rate * ENERGY**2 * limited[1]
rng = np.random.default_rng(7284)
layers = 200000
collision_mean = DENSITY * np.pi * p_max**2 * LAYER
counts = rng.poisson(collision_mean, layers)
sample_b = b_max * np.sqrt(rng.random(counts.sum()))
transfers = ENERGY * lookup(designs["angle"][3], EPS, sample_b, "angle")
losses = np.bincount(np.repeat(np.arange(layers), counts),
                     weights=transfers, minlength=layers)
sample_mean, sample_variance = losses.mean(), losses.var()
fourth = np.mean((losses - sample_mean)**4)
mean_se = np.sqrt(sample_variance / layers)
variance_se = np.sqrt((fourth - sample_variance**2) / layers)
assert abs(sample_mean - mean_theory) < 4.5 * mean_se
assert abs(sample_variance - variance_theory) < 4.5 * variance_se
fixed_reduction = limited[0]**2 / (b_max**2 * limited[1])

# Sizes of physical effects outside the elastic random-target model.
velocity = np.sqrt(2 * ENERGY * const.e / ION_MASS)
bohr_velocity = const.alpha * const.c
electronic_cross = (8*np.pi*E_SQUARED*BOHR * Z**(1/6) * Z**2
                    / (2*Z**(2/3))**1.5 * velocity / bohr_velocity)
electronic_rate = DENSITY * electronic_cross
fermi_velocity = (const.hbar * (3*np.pi**2*DENSITY*1e27)**(1/3)
                  / const.m_e)
electron_transfer = (2*const.m_e*velocity*(velocity+fermi_velocity)/const.e)
electronic_straggling = electronic_rate * electron_transfer / rates[1]
row_spacing = LATTICE / np.sqrt(2)
row_angle = np.sqrt(2*Z**2*E_SQUARED/(ENERGY*row_spacing))
channel_angle = np.sqrt(np.sqrt(3)*SCREEN*row_angle
                        / (np.sqrt(2)*row_spacing))
assert row_angle > SCREEN / row_spacing
after_loss = physical_rates(ENERGY - LAYER * rates[0]) / rates - 1
firsov_screen = 0.8853 * BOHR / (2*np.sqrt(Z))**(2/3)
moliere_change = physical_rates(ENERGY, firsov_screen, MOLIERE) / rates - 1
wave_ratio = const.hbar / (ION_MASS/2*velocity*SCREEN*1e-9)

print(f"Cu ion energy: {ENERGY/1e3:.1f} keV; atomic number: {Z}")
print(f"Cu lattice constant (rough input): {LATTICE:.3f} nm")
print(f"Atomic density: {DENSITY:.3f} nm^-3")
print(f"Screening length: {SCREEN:.6f} nm; reduced energy: {EPS:.5f}")
print(f"Angle at b=0.5: {theta_integral:.7f} rad")
print(f"Trajectory angle at b=0.5: {theta_path:.7f} rad")
print(f"Moments M1, M2: {exact[0]:.6f}, {exact[1]:.6f} (dimensionless)")
print(f"Reduced stopping, integral and fit: {EPS*exact[0]:.5f}, {fit:.5f}")
print(f"Nuclear stopping: {rates[0]:.2f} eV/nm = {rates[0]/1e3:.4f} keV/nm")
print(f"Nuclear straggling rate: {rates[1]:.5e} eV^2/nm")
for eps, v in variance_rows:
    print(f"eps={eps:.5f}: slope variances V1,V2={v[0]:.5f},{v[1]:.5f}")
for mode in MODES:
    a = example_coefficients[mode]
    print(f"{mode} h^2 coefficients n=1,2: {a[0,0]:.5f}, {a[1,0]:.5f}")
    print(f"{mode} k^2 t(1-t) coefficients: {a[0,1]:.5f}, {a[1,1]:.5f}")
print(f"Largest bias-law residual / h^2: {law_error:.5f}")
for mode in MODES:
    print(f"Coulomb n=2 {mode} bias / h^2: {coulomb_coefficients[mode]:.6f}")
print(f"Coarse table: 8 intervals/decade, energy fraction {example_t:.5f}")
for mode in MODES:
    e = 100 * example_bias[mode]
    p = 100 * predicted_bias(example_coefficients[mode], np.log(10)/8,
                             example_t)
    print(f"{mode} measured M1,M2 bias: {e[0]:.4f}, {e[1]:.4f} %")
    print(f"{mode} predicted M1,M2 bias: {p[0]:.4f}, {p[1]:.4f} %")
print(f"4/decade, eps=0.1, linear M1 ratio: {linear_ratio[0]:.6f}")
print(f"Hat-function M1 ratio: {hat_factor:.6f}")
print(f"M2 bias before,after rescaling: {100*(linear_ratio[1]-1):.3f}, "
      f"{100*rescaled_second:.3f} %")
print(f"Log M1,M2 bias there: {100*log_node_bias[0]:.3f}, "
      f"{100*log_node_bias[1]:.3f} %")
print(f"Design tolerance: {100*tolerance:.2f} %")
for mode in MODES:
    count, c, worst, table = designs[mode]
    print(f"{mode} design: C={c:.5f}, {count}/decade, {table[2].size} entries")
    print(f"{mode} worst M1,M2: {100*worst[0]:.4f}, {100*worst[1]:.4f} %")
print(f"Layer: {LAYER:.1f} nm; cell radius: {p_max:.5f} nm; b_max={b_max:.3f}")
print(f"Mean collision number: {collision_mean:.4f}")
print(f"Mean loss theory,sample: {mean_theory:.1f}, {sample_mean:.1f} eV")
print(f"Loss std theory,sample: {np.sqrt(variance_theory):.1f}, "
      f"{np.sqrt(sample_variance):.1f} eV")
print(f"Fixed-number variance reduction: {100*fixed_reduction:.3f} %")
print(f"Distant M1,M2 shares: {100*(1-limited[0]/exact[0]):.4f}, "
      f"{100*(1-limited[1]/exact[1]):.2e} %")
print(f"Electronic stopping estimate: {electronic_rate:.1f} eV/nm")
print(f"Electronic/nuclear stopping: {100*electronic_rate/rates[0]:.2f} %")
print(f"Electron straggling bound/nuclear: {100*electronic_straggling:.5f} %")
print(f"Channelling angle estimate, close-packed rows: {np.degrees(channel_angle):.2f} degrees")
print(f"Stopping,straggling change after mean loss: {100*after_loss[0]:.3f}, "
      f"{100*after_loss[1]:.3f} %")
print(f"Moliere stopping,straggling change: {100*moliere_change[0]:.2f}, "
      f"{100*moliere_change[1]:.2f} %")
print(f"Reduced quantum wavelength / screening length: {wave_ratio:.3e}")
print("PASS")
```

Running it gives:

```
Cu ion energy: 100.0 keV; atomic number: 29
Cu lattice constant (rough input): 0.361 nm
Atomic density: 85.023 nm^-3
Screening length: 0.010798 nm; reduced energy: 0.44584
Angle at b=0.5: 1.6816706 rad
Trajectory angle at b=0.5: 1.6816706 rad
Moments M1, M2: 0.778059, 0.254587 (dimensionless)
Reduced stopping, integral and fit: 0.34689, 0.34915
Nuclear stopping: 2423.36 eV/nm = 2.4234 keV/nm
Nuclear straggling rate: 7.92943e+07 eV^2/nm
eps=0.03000: slope variances V1,V2=2.50943,0.76792
eps=0.30000: slope variances V1,V2=1.71880,0.59204
eps=3.00000: slope variances V1,V2=0.97753,0.42419
eps=0.44584: slope variances V1,V2=1.57945,0.55848
angle h^2 coefficients n=1,2: 0.13400, 0.01641
angle k^2 t(1-t) coefficients: 0.19688, -0.01144
sin2 h^2 coefficients n=1,2: 0.33335, 0.07360
sin2 k^2 t(1-t) coefficients: 0.47566, 0.08747
log h^2 coefficients n=1,2: -0.13162, -0.18616
log k^2 t(1-t) coefficients: -0.22502, -0.44885
Largest bias-law residual / h^2: 0.00037
Coulomb n=2 angle bias / h^2: 0.055570
Coulomb n=2 sin2 bias / h^2: 0.111184
Coulomb n=2 log bias / h^2: -0.111054
Coarse table: 8 intervals/decade, energy fraction 0.19345
angle measured M1,M2 bias: 1.3808, 0.1409 %
angle predicted M1,M2 bias: 1.3646, 0.1211 %
sin2 measured M1,M2 bias: 3.3990, 0.7590 %
sin2 predicted M1,M2 bias: 3.3763, 0.7228 %
log measured M1,M2 bias: -1.3682, -2.1027 %
log predicted M1,M2 bias: -1.3812, -2.1224 %
4/decade, eps=0.1, linear M1 ratio: 1.115462
Hat-function M1 ratio: 1.115454
M2 bias before,after rescaling: 2.063, -17.971 %
Log M1,M2 bias there: -5.552, -7.111 %
Design tolerance: 0.10 %
angle design: C=0.29798, 40/decade, 29161 entries
angle worst M1,M2: 0.0984, 0.0341 %
sin2 design: C=0.63230, 58/decade, 61075 entries
sin2 worst M1,M2: 0.0995, 0.0356 %
log design: C=0.33193, 42/decade, 32131 entries
log worst M1,M2: 0.0830, 0.0995 %
Layer: 1.0 nm; cell radius: 0.12831 nm; b_max=11.882
Mean collision number: 4.3972
Mean loss theory,sample: 2423.2, 2446.1 eV
Loss std theory,sample: 8904.7, 8917.4 eV
Fixed-number variance reduction: 1.684 %
Distant M1,M2 shares: 0.0071, 1.39e-08 %
Electronic stopping estimate: 737.1 eV/nm
Electronic/nuclear stopping: 30.42 %
Electron straggling bound/nuclear: 0.01238 %
Channelling angle estimate, close-packed rows: 7.24 degrees
Stopping,straggling change after mean loss: 0.143, -1.930 %
Moliere stopping,straggling change: -5.22, -7.85 %
Reduced quantum wavelength / screening length: 3.359e-04
PASS
```
